# What a Richardson plot measures when the barrier depends on temperature: verification in Python

```python
"""Richardson plot of a contact whose barrier depends on temperature.

Result under test: if J = A* T^2 exp(-phi/kT) and phi(T) = phi0 - a T, then
ln(J/T^2) against 1/kT has slope -phi0 and apparent prefactor A* exp(a/k).
For a general phi(T) the local slope energy is phi - T dphi/dT.

Symbols: J saturation current density, phi barrier (eV), T temperature (K),
a temperature coefficient (eV/K), k Boltzmann constant, A* Richardson constant
of silicon for a (100) face. Currents are obtained by summing the flux of
occupied states over three-dimensional k-space, without the emission formula.
Material parameters are rough typical values for metal on n-type silicon.
"""
import numpy as np
from scipy.constants import e, k, h, hbar, m_e, epsilon_0, pi
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

KB = k / e                       # eV/K
PHI0, COEFF = 0.80, 0.25e-3      # eV, eV/K
T_USE = 300.0                    # K
TEMPS = np.linspace(250.0, 350.0, 11)
M_LONG, M_TRANS = 0.92, 0.19     # effective masses / electron mass
DONORS = 1e21                    # m^-3
EPS = 11.7 * epsilon_0
MOBILITY_300 = 0.14              # m^2/(V s)
MOBILITY_POWER = -2.4
PATCH_SIGMA = 0.040              # eV
GAP_BETA = 640.0                 # K, curvature temperature of the gap

# (number of valleys, mass along the normal, two masses in the plane)
VALLEYS = [(2, M_LONG, M_TRANS, M_TRANS), (4, M_TRANS, M_LONG, M_TRANS)]
nodes, weights = np.polynomial.legendre.leggauss(40)
NODES, WEIGHTS = 3.5 * (nodes + 1), 3.5 * weights


def emission_current(T, barrier):
    """One-way flux over the barrier top in A/cm^2, by k-space quadrature."""
    total = 0.0
    for count, mx, my, mz in VALLEYS:
        sx, sy, sz = [np.sqrt(2 * m * m_e * k * T) / hbar for m in (mx, my, mz)]
        kx, ky, kz = NODES * sx, NODES * sy, NODES * sz
        kinetic = hbar**2 / (2 * m_e) * (
            kx[:, None, None]**2 / mx + ky[None, :, None]**2 / my
            + kz[None, None, :]**2 / mz)
        occupation = 1 / (np.exp(kinetic / (k * T) + barrier / (KB * T)) + 1)
        velocity = hbar * kx / (mx * m_e)
        summed = occupation @ (WEIGHTS * sz) @ (WEIGHTS * sy)
        summed = summed @ (WEIGHTS * sx * velocity)
        # factor 4: both signs of each in-plane wave number
        total += count * 4 * 2 * e / (2 * pi)**3 * summed
    return total / 1e4


def richardson_fit(temps, currents):
    """Slope energy (eV), prefactor (A/cm^2/K^2), largest residual in ln."""
    x, y = 1 / (KB * temps), np.log(currents / temps**2)
    slope, intercept = np.polyfit(x, y, 1)
    return -slope, np.exp(intercept), np.max(np.abs(y - slope * x - intercept))


def linear_barrier(T):
    return PHI0 - COEFF * T


# Richardson constant from the valley formula
A_FREE = 4 * pi * e * m_e * k**2 / h**3 / 1e4
mass_factor = 2 * M_TRANS + 4 * np.sqrt(M_LONG * M_TRANS)
A_STAR = A_FREE * mass_factor

# linear law: three coefficients, two temperature windows
for window in (TEMPS, np.linspace(200.0, 260.0, 5)):
    for coefficient in (COEFF, 0.0, -0.10e-3):
        data = np.array([emission_current(T, PHI0 - coefficient * T)
                         for T in window])
        energy, prefactor, residual = richardson_fit(window, data)
        assert abs(energy - PHI0) < 1e-7
        assert abs(prefactor / (A_STAR * np.exp(coefficient / KB)) - 1) < 1e-6
        assert residual < 1e-7

currents = np.array([emission_current(T, linear_barrier(T)) for T in TEMPS])
slope_energy, apparent_A, straightness = richardson_fit(TEMPS, currents)
J_use = emission_current(T_USE, linear_barrier(T_USE))
J_naive = A_STAR * T_USE**2 * np.exp(-slope_energy / (KB * T_USE))
barrier_single = KB * T_USE * np.log(A_STAR * T_USE**2 / J_use)
assert abs(barrier_single - linear_barrier(T_USE)) < 1e-8
assert abs(J_use / J_naive / np.exp(COEFF / KB) - 1) < 1e-5

# curved barrier with the same value and derivative at T_USE
ALPHA = COEFF * (T_USE + GAP_BETA)**2 / (T_USE * (T_USE + 2 * GAP_BETA))
PHI_ZERO = linear_barrier(T_USE) + ALPHA * T_USE**2 / (T_USE + GAP_BETA)


def curved_barrier(T):
    return PHI_ZERO - ALPHA * T**2 / (T + GAP_BETA)


def local_slope(function, T):
    """Minus the derivative of function(T) with respect to 1/kT, in eV."""
    b, step = 1 / (KB * T), 1e-3
    upper = function(1 / (KB * b * (1 + step)))
    lower = function(1 / (KB * b * (1 - step)))
    return -(upper - lower) / (2 * b * step)


def log_curved(T):
    return np.log(emission_current(T, curved_barrier(T)) / T**2)


for T in (250.0, 300.0, 350.0):
    derivative = -ALPHA * T * (T + 2 * GAP_BETA) / (T + GAP_BETA)**2
    found = local_slope(log_curved, T)
    assert abs(found - (curved_barrier(T) - T * derivative)) < 1e-6
    closed = PHI_ZERO + ALPHA * GAP_BETA * T**2 / (T + GAP_BETA)**2
    assert abs(found - closed) < 1e-6
    tangent_A = np.exp(log_curved(T) + found / (KB * T))
    assert abs(tangent_A / (A_STAR * np.exp(-derivative / KB)) - 1) < 1e-4
curved_data = np.array([emission_current(T, curved_barrier(T)) for T in TEMPS])
curved_energy, curved_A, curved_residual = richardson_fit(TEMPS, curved_data)
assert curved_energy > PHI_ZERO > curved_barrier(T_USE)


# neglected effects, each a rough factor multiplying the ideal current
# Tunnelling counts every electron above the barrier top as transmitted.
# Quantum reflection, left out here, can bring the net factor below one and
# reverse the sign of the slope shift, depending on the metal side.
# Diffusion uses the low-field mobility, although the band falls by kT within
# less than a mean free path, so its factor is only indicative.
# The product of the four factors is therefore an illustration.
def band_states(T):
    return 12 * (2 * pi * m_e * k * T / h**2)**1.5 * np.sqrt(M_LONG) * M_TRANS


def band_bending(T):
    return linear_barrier(T) - KB * T * np.log(band_states(T) / DONORS)


def interface_field(T):
    return np.sqrt(2 * e * DONORS * (band_bending(T) - KB * T) / EPS)


def image_lowering(T):
    return np.sqrt(e * interface_field(T) / (4 * pi * EPS))


def wkb_exponent(depth, field):
    return 4 / 3 * np.sqrt(2 * M_TRANS * m_e) * (e * depth)**1.5 / (hbar * e * field)


def image_factor(T):
    return np.exp(image_lowering(T) / (KB * T))


def tunnel_factor(T):
    field = interface_field(T)
    extra = quad(lambda d: np.exp(d / (KB * T) - wkb_exponent(d, field)),
                 0, 0.15, points=[0.01, 0.03], epsabs=1e-12)[0]
    return 1 + extra / (KB * T)


def supply_velocities(T):
    """Emission and diffusion velocities in m/s."""
    phi = linear_barrier(T)
    emission = 1e4 * emission_current(T, phi) / (
        e * band_states(T) * np.exp(-phi / (KB * T)))
    field = interface_field(T)
    width = field * EPS / (e * DONORS)
    # s is the distance from the interface divided by the depletion width
    integral = width * quad(
        lambda s: np.exp(-field * width * (s - s**2 / 2) / (KB * T)),
        0, 1, points=[0.05, 0.2])[0]
    diffusivity = MOBILITY_300 * (T / 300)**MOBILITY_POWER * KB * T
    return emission, diffusivity / integral


def diffusion_factor(T):
    emission, diffusion = supply_velocities(T)
    return 1 / (1 + emission / diffusion)


herm_x, herm_w = np.polynomial.hermite.hermgauss(60)


def patch_factor(T):
    shifts = np.sqrt(2) * PATCH_SIGMA * herm_x
    return np.sum(herm_w * np.exp(-shifts / (KB * T))) / np.sqrt(pi)


# tests of the formulas used for the neglected effects
F_use, bend_use = interface_field(T_USE), band_bending(T_USE)
charge_integral = quad(lambda u: 1 - np.exp(-u / (KB * T_USE)), 0, bend_use)[0]
assert abs(np.sqrt(2 * e * DONORS * charge_integral / EPS) / F_use - 1) < 1e-5
top = minimize_scalar(
    lambda x: e / (16 * pi * EPS * x * 1e-9) + F_use * x * 1e-9,
    bounds=(0.5, 100), method="bounded", options={"xatol": 1e-6})
assert abs(top.fun - image_lowering(T_USE)) < 1e-7
action = quad(lambda s: 2 * np.sqrt(2 * M_TRANS * m_e * e * 0.01 * (1 - s))
              / hbar * 0.01 / F_use, 0, 1)[0]
assert abs(action / wkb_exponent(0.01, F_use) - 1) < 1e-6
patch_exact = np.exp(PATCH_SIGMA**2 / (2 * (KB * T_USE)**2))
assert abs(patch_factor(T_USE) / patch_exact - 1) < 1e-9
patch_slope = local_slope(lambda T: np.log(patch_factor(T)), T_USE)
assert abs(patch_slope + PATCH_SIGMA**2 / (KB * T_USE)) < 1e-7

effects = [("image force", image_factor), ("tunnelling", tunnel_factor),
           ("diffusion", diffusion_factor), ("patches", patch_factor)]
combined = currents.copy()
effect_rows = []
for name, factor in effects:
    values = np.array([factor(T) for T in TEMPS])
    energy, prefactor, _ = richardson_fit(TEMPS, currents * values)
    effect_rows.append((name, factor(T_USE), 1e3 * (energy - slope_energy),
                        prefactor / apparent_A))
    combined *= values
all_energy, all_A, all_residual = richardson_fit(TEMPS, combined)
v_emit, v_diff = supply_velocities(T_USE)

print(f"Boltzmann constant k = {KB:.6e} eV/K")
print(f"phi0 = {PHI0:.3f} eV, a = {1e3*COEFF:.3f} meV/K")
print(f"masses: long {M_LONG:.2f}, transverse {M_TRANS:.2f} m_e")
print(f"free-electron A0 = {A_FREE:.2f} A/cm2/K2")
print(f"A*/A0 = {mass_factor:.4f}, A* = {A_STAR:.2f} A/cm2/K2")
print("T (K), 1/kT (1/eV), phi (eV), J (A/cm2), ln[J/T^2 in A/cm2/K2]:")
for T in (250.0, 300.0, 350.0):
    J = emission_current(T, linear_barrier(T))
    print(f"  {T:.0f} {1/(KB*T):.5f} {linear_barrier(T):.4f} "
          f"{J:.4e} {np.log(J/T**2):.5f}")
print(f"fit range {TEMPS[0]:.0f} to {TEMPS[-1]:.0f} K, {len(TEMPS)} points")
print(f"fitted slope energy = {slope_energy:.6f} eV")
print(f"fitted prefactor = {apparent_A:.1f} A/cm2/K2")
print(f"fitted prefactor / A* = {apparent_A/A_STAR:.4f}")
print(f"a/k = {COEFF/KB:.4f}, exp(a/k) = {np.exp(COEFF/KB):.4f}")
print(f"largest residual in ln = {straightness:.1e}")
print(f"barrier at 300 K from one current = {barrier_single:.4f} eV")
print(f"slope energy minus barrier, 300 K = "
      f"{1e3*(slope_energy-barrier_single):.2f} meV")
print(f"300 K current from slope and A* = {J_naive:.4e} A/cm2")
print(f"true / that current = {J_use/J_naive:.3f}")
print(f"k ln 2 = {1e3*KB*np.log(2):.4f} meV/K")
print(f"k ln(A*/A0) = {1e3*KB*np.log(mass_factor):.4f} meV/K")
print(f"curved: alpha = {1e3*ALPHA:.4f} meV/K, beta = {GAP_BETA:.0f} K")
print(f"curved: barrier at 0 K = {PHI_ZERO:.4f} eV")
print(f"curved: barrier at 300 K = {curved_barrier(T_USE):.4f} eV")
print("curved: local slope energy at 250, 300, 350 K = "
      + ", ".join(f"{local_slope(log_curved, T):.4f}"
                  for T in (250.0, 300.0, 350.0)) + " eV")
print(f"curved: fitted slope energy = {curved_energy:.4f} eV")
print(f"curved: fitted prefactor / A* = {curved_A/A_STAR:.2f}")
print(f"curved: largest residual in ln = {curved_residual:.4f}")
print(f"donor density = {DONORS/1e6:.1e} cm^-3, eps_r = {EPS/epsilon_0:.1f}")
print(f"band bending at 300 K = {bend_use:.3f} eV")
print(f"interface field at 300 K = {F_use/1e8:.4f} MV/cm")
print(f"image lowering at 300 K = {1e3*image_lowering(T_USE):.1f} meV")
print(f"mobility at 300 K = {1e4*MOBILITY_300:.0f} cm2/Vs, "
      f"power of T = {MOBILITY_POWER:.1f}")
print(f"emission, diffusion velocity = {100*v_emit:.2e}, "
      f"{100*v_diff:.2e} cm/s")
print(f"patch spread sigma = {1e3*PATCH_SIGMA:.0f} meV")
print(f"patch local slope shift at 300 K = {1e3*patch_slope:.1f} meV")
print(f"occupation at barrier top, 300 K = "
      f"{1/(np.exp(barrier_single/(KB*T_USE))+1):.1e}")
print("effect (no quantum reflection): J factor at 300 K, slope shift (meV), prefactor factor")
for name, at_use, shift, multiplier in effect_rows:
    print(f"  {name}: {at_use:.3f}, {shift:.1f}, {multiplier:.3f}")
print(f"four effects: slope energy = {all_energy:.4f} eV")
print(f"four effects: prefactor / A* = {all_A/A_STAR:.3f}")
print(f"four effects: largest residual in ln = {all_residual:.4f}")
print(f"four effects: a read from prefactor = "
      f"{1e3*KB*np.log(all_A/A_STAR):.4f} meV/K")
print("every check passed")
```

Output:

```
Boltzmann constant k = 8.617333e-05 eV/K
phi0 = 0.800 eV, a = 0.250 meV/K
masses: long 0.92, transverse 0.19 m_e
free-electron A0 = 120.17 A/cm2/K2
A*/A0 = 2.0524, A* = 246.64 A/cm2/K2
T (K), 1/kT (1/eV), phi (eV), J (A/cm2), ln[J/T^2 in A/cm2/K2]:
  250 46.41807 0.7375 2.0922e-08 -28.72540
  300 38.68173 0.7250 1.4684e-05 -22.53633
  350 33.15577 0.7125 1.6621e-03 -18.11556
fit range 250 to 350 K, 11 points
fitted slope energy = 0.800000 eV
fitted prefactor = 4487.5 A/cm2/K2
fitted prefactor / A* = 18.1947
a/k = 2.9011, exp(a/k) = 18.1947
largest residual in ln = 7.5e-12
barrier at 300 K from one current = 0.7250 eV
slope energy minus barrier, 300 K = 75.00 meV
300 K current from slope and A* = 8.0704e-07 A/cm2
true / that current = 18.195
k ln 2 = 0.0597 meV/K
k ln(A*/A0) = 0.0620 meV/K
curved: alpha = 0.4660 meV/K, beta = 640 K
curved: barrier at 0 K = 0.7696 eV
curved: barrier at 300 K = 0.7250 eV
curved: local slope energy at 250, 300, 350 K = 0.7932, 0.8000, 0.8069 eV
curved: fitted slope energy = 0.7993 eV
curved: fitted prefactor / A* = 17.85
curved: largest residual in ln = 0.0137
donor density = 1.0e+15 cm^-3, eps_r = 11.7
band bending at 300 K = 0.461 eV
interface field at 300 K = 0.0116 MV/cm
image lowering at 300 K = 11.9 meV
mobility at 300 K = 1400 cm2/Vs, power of T = -2.4
emission, diffusion velocity = 5.05e+06, 1.57e+07 cm/s
patch spread sigma = 40 meV
patch local slope shift at 300 K = -61.9 meV
occupation at barrier top, 300 K = 6.6e-13
effect (no quantum reflection): J factor at 300 K, slope shift (meV), prefactor factor
  image force: 1.588, -14.7, 0.899
  tunnelling: 1.215, -6.9, 0.930
  diffusion: 0.757, -20.9, 0.331
  patches: 3.310, -63.4, 0.289
four effects: slope energy = 0.6941 eV
four effects: prefactor / A* = 1.454
four effects: largest residual in ln = 0.0104
four effects: a read from prefactor = 0.0322 meV/K
every check passed
```
